# Protonating the oxygen in disiloxane: longer Si–O bonds, easier heterolytic cleavage

## Definitions and conventions

Let M denote disiloxane, $\mathrm{H_3Si{-}O{-}SiH_3}$, and let MH$^+$ denote the same molecule with a proton on the bridging oxygen. M serves as the smallest cluster containing the Si–O–Si bridge that is broken when silicon oxide is etched. It has no surrounding oxide network, surface or liquid.

All energies are electronic energies with clamped nuclei, including the repulsion between nuclei. Zero-point and thermal energies are left out. Gaussian units are used, and $e>0$ is the charge of the proton.

Heterolytic cleavage is defined by its products:

$$\mathrm{M\to SiH_3^+ + SiH_3O^-},\qquad \mathrm{MH^+\to SiH_3^+ + SiH_3OH}.$$

The corresponding energies, with the products infinitely far apart, are

$$D_0=E(\mathrm{SiH_3^+})+E(\mathrm{SiH_3O^-})-E(\mathrm M),$$
$$D_+=E(\mathrm{SiH_3^+})+E(\mathrm{SiH_3OH})-E(\mathrm{MH^+}).$$

These are reaction energies, not activation barriers. Neutral M might break into radicals at a lower cost; that is a different reaction.

The proton affinity of a species B is $\mathrm{PA(B)}=E(\mathrm B)-E(\mathrm{BH^+})$, with both species relaxed. A bare proton has no electronic energy, so no further term appears. For silanolate, $\mathrm{BH^+}$ is the neutral silanol.

For the bond lengths a constrained quantity is also needed. Let both Si–O bonds have the common length $r$, and hold the proton position and the other skeletal coordinates fixed. With $E_0(r)$ and $E_+(r)$ the energies without and with the proton, define

$$P(r)=E_0(r)-E_+(r).$$

## Theorem

Let $E_0$ and $E_+$ be differentiable on an interval $I$ of bond lengths, with their lowest values on $I$ at interior points $r_0$ and $r_*$.

1. If $P$ increases strictly on $I$ and $P'(r_0)>0$, then $r_*>r_0$: protonation lengthens the two bonds.
2. $D_+<D_0$ if and only if $\mathrm{PA(SiH_3O^-)}>\mathrm{PA(M)}$.

The conditions on $P$ and on the proton affinities are facts about this molecule, not consequences of its symmetry. They are supplied below by electronic-structure calculations, which also relax all coordinates together.

## Lemma 1: the shift of the minimum

**Proof of part 1.** Since $r_0$ and $r_*$ are the respective minima,

$$E_0(r_0)\le E_0(r_*),\qquad E_+(r_*)\le E_+(r_0).$$

Adding the inequalities gives

$$E_0(r_0)+E_+(r_*)\le E_0(r_*)+E_+(r_0).$$

Moving each $E_+$ to the side of the $E_0$ with the same argument gives

$$E_0(r_0)-E_+(r_0)\le E_0(r_*)-E_+(r_*),$$

that is, $P(r_0)\le P(r_*)$. If $r_*$ were smaller than $r_0$, the strict increase of $P$ would give $P(r_*)<P(r_0)$, a contradiction. Hence $r_*\ge r_0$.

Equality is also excluded. At an interior minimum $E_0'(r_0)=0$, so

$$E_+'(r_0)=E_0'(r_0)-P'(r_0)=-P'(r_0)<0.$$

The point $r_0$ is therefore not a minimum of $E_+$, and $r_*>r_0$. $\square$

The proof does not assume a small displacement. Physically, the molecule binds the proton more strongly when its bonds are longer, so the bound proton pushes them open.

## Lemma 2: equal lengthening of the two bonds

Let $x_1$ and $x_2$ be the changes of the two bond lengths from $r_0$. The mirror operation that exchanges the silyl groups makes the two linear coefficients equal, and likewise the two diagonal quadratic coefficients. To second order,

$$E_+(x_1,x_2)=E_+(0,0)-F(x_1+x_2)+\tfrac12k(x_1^2+x_2^2)+c\,x_1x_2 .$$

Here $F$ is the opening force on one bond. Setting both derivatives to zero gives

$$kx_1+cx_2=F,\qquad cx_1+kx_2=F.$$

Subtraction gives $(k-c)(x_1-x_2)=0$, and addition gives $(k+c)(x_1+x_2)=2F$. The stationary point is a minimum when the eigenvalues $k+c$ and $k-c$ of the stiffness matrix are both positive. Then

$$x_1=x_2=\frac{F}{k+c}.$$

Both bonds lengthen if $F>0$. A common change $dr$ moves both coordinates, so $P'(r_0)=2F$. If $k-c$ were negative, the symmetric structure would be unstable towards one longer and one shorter bond, and this lemma would fail.

## Lemma 3: the origin of the proton affinity

Let $\rho$ be the electron number density of M before the proton is added. The electrostatic potential at the proton position $\mathbf R_p$ is

$$\varphi(\mathbf R_p)=\sum_A\frac{Z_Ae}{|\mathbf R_p-\mathbf R_A|}-e\int\frac{\rho(\mathbf r)}{|\mathbf R_p-\mathbf r|}\,d^3r .$$

If the electrons are kept in the ground state $\Psi_0$ of M, the proton changes the energy by $e\varphi$. The Hamiltonian $H_+$ differs from that of M precisely by the interaction of the proton with the electrons and the other nuclei, so

$$\langle\Psi_0|H_+|\Psi_0\rangle=E_0+e\varphi .$$

The state $\Psi_0$ is an allowed trial state for MH$^+$. By the variational principle,

$$\mathcal R=\langle\Psi_0|H_+|\Psi_0\rangle-E_+\ge0 .$$

Substituting $E_+=E_0+e\varphi-\mathcal R$ into the definition of $P$ gives

$$P=-e\varphi+\mathcal R .$$

The same argument holds in Hartree–Fock theory if the basis for MH$^+$ contains that for M: the old determinant is then an allowed trial determinant.

A point-charge model shows one reason why the first term can rise with $r$. Give each silyl group a fixed net charge $qe$, with $q>0$, located at silicon. Let $s$ be the O–H distance, $\alpha$ the Si–O–H angle and $d$ the Si–H distance to the added proton. Then $d^2=r^2+s^2-2rs\cos\alpha$, hence $dd/dr=(r-s\cos\alpha)/d$, and

$$-\frac{d}{dr}\left(\frac{qe^2}{d}\right)=\frac{qe^2}{d^2}\frac{dd}{dr}=\frac{qe^2(r-s\cos\alpha)}{d^3}.$$

This is positive for $r>s\cos\alpha$. Moving a positive silyl group away reduces its repulsion of the proton. The model gives only the sign. To match the electrostatic slope computed below it would need $q\approx1.4$, an implausibly large charge for a silyl group, so the size of the effect must come from the full electron density.

## Lemma 4: the cleavage cycle

**Proof of part 2.** Subtract the definitions of $D_0$ and $D_+$. The energy of $\mathrm{SiH_3^+}$ occurs in both and cancels:

$$D_0-D_+=E(\mathrm{SiH_3O^-})-E(\mathrm M)-E(\mathrm{SiH_3OH})+E(\mathrm{MH^+}).$$

Grouping each base with its protonated form gives

$$D_0-D_+=[E(\mathrm{SiH_3O^-})-E(\mathrm{SiH_3OH})]-[E(\mathrm M)-E(\mathrm{MH^+})],$$

and therefore

$$D_0-D_+=\mathrm{PA(SiH_3O^-)}-\mathrm{PA(M)}.$$

The difference is positive under the stated condition and under no other. $\square$

The two parts of the theorem use different quantities. In part 1, $P(r)$ compares M and MH$^+$ at the same constrained geometry while both bonds are stretched. In part 2, each species is relaxed separately and only one bond is broken. In particular, $P(r_0)$ is smaller than $\mathrm{PA(M)}$, because MH$^+$ has not been allowed to relax. A positive slope of $P$ drives the lengthening, but it does not establish the order of the two proton affinities. Both must be computed.

## Computed structures

The structures were relaxed with restricted Hartree–Fock theory in the 3-21G basis, with one d shell added on Si and O. The searches used all Cartesian coordinates, but every starting structure had a mirror plane, which the forces preserve. For M and MH$^+$ this is the Si–O–Si plane. Each search stopped when all gradient components were below $5\times10^{-4}$ hartree/bohr. The two Si–O lengths were unequal at the start of each search for M and MH$^+$.

In M both lengths became 1.619 Å. In MH$^+$ they became 1.783 and 1.784 Å. The mean lengthening is 0.164 Å, or

$$\frac{0.164}{1.619}\approx10\%$$

of the original length. This is the result for both bonds with the other coordinates free to respond within the mirror symmetry. The digits belong to this method. With the other coordinates held near these values, the larger basis used below for the cleavage energies gives about 1.63 and 1.81 Å for M and MH$^+$ in Hartree–Fock theory and about 1.66 and 1.83 Å in MP2. The lengthening is then 0.17 to 0.18 Å, still about 10%.

The Si–O–Si angle is less well determined. The search for M began at 166° and stopped at 165.7°. Closing the angle by 20° with rigid silyl groups raised the energy by only about 2 kJ/mol, so the angle should not be read as a precise prediction. In MH$^+$ the angle was about 132°. Tilting its proton by 20° out of the Si–O–Si plane, with all else held, cost about 1.5 kJ/mol. No full vibrational analysis was made, and rotations of the silyl groups were not explored.

## The opening force

For the constrained calculation, the proton was held 0.97 Å from oxygen in the molecular plane, on the outer side of the bridge and perpendicular to the Si–Si line. The silyl groups were moved rigidly along their bonds. The same Hartree–Fock method gave, in kJ/mol:

| Bond change (Å) | $P$ | $-e\varphi$ | $\mathcal R$ |
|---:|---:|---:|---:|
| −0.05 | 568.6 | −75.5 | 644.1 |
| 0 | 621.8 | −31.2 | 653.1 |
| 0.08 | 702.6 | 35.5 | 667.1 |
| 0.16 | 777.9 | 96.9 | 681.0 |
| 0.26 | 864.0 | 165.8 | 698.2 |

$P$ rises from each sampled length to the next. At $r_0$ its slope is 1044 kJ/mol/Å, so the force on each bond is $F=1044/2=522$ kJ/mol/Å. The electrostatic part supplies 866 and the relaxation part 178 kJ/mol/Å. Their shares are

$$\frac{866}{1044}\approx83\%,\qquad\frac{178}{1044}\approx17\%.$$

These figures are not converged. In the larger basis used below for the cleavage energies, the slope is about 70 kJ/mol/Å lower and the electrostatic share rises to about 92%. Closing the Si–O–Si angle by 20° lowers the slope by about 85 kJ/mol/Å and leaves the share near 82%. In each case the slope is positive and mostly electrostatic.

The value of $P$ and its slope have different origins. At $r_0$ the undisturbed charge distribution contributes little to the binding, since $-e\varphi$ is small beside $\mathcal R$. Its sign is not robust. At 165.7° it is negative, and it reaches about −65 kJ/mol in a triple-zeta basis. Closing the soft Si–O–Si angle by 20° makes it about +20 kJ/mol in the basis of the table. The binding comes almost entirely from electronic relaxation, whereas most of the opening force comes from the changing electrostatic potential.

The linear estimate of Lemma 2 gives a lengthening of 0.112 Å. The minimum of a quartic polynomial through the five values of $E_+$ lies at 0.159 Å. The difference can be traced. The curvature of $E_+$ at $r_0$ is about $1044/0.112\approx9300$ kJ/mol/Å$^2$, while its mean value up to the shifted minimum is $1044/0.159\approx6600$ kJ/mol/Å$^2$. Successive differences in the table give a nearly constant $P''$, between about −830 and −890 kJ/mol/Å$^2$. Because $E_+''=E_0''-P''$, the fall in curvature must come from $E_0$. The neutral Si–O stretch softens as it opens, and the linear estimate is therefore too small.

## The cleavage energies

Energies at the relaxed structures were computed with second-order Møller–Plesset theory (MP2), leaving the core electrons uncorrelated. The basis was 6-31G* with diffuse s and p functions added on oxygen. In hartree,

$$D_0=-290.3898-365.8198+656.5923=0.3827,$$
$$D_+=-290.3898-366.3934+656.8896=0.1064.$$

These are 1005 and 279 kJ/mol. The lowering is

$$D_0-D_+=725\ \text{kJ/mol}=7.52\ \text{eV}.$$

The proton affinities show where it comes from: 1506 kJ/mol for silanolate and 781 kJ/mol for disiloxane. Hartree–Fock theory in the same basis gives a lowering of 762 kJ/mol. The two methods differ by about 36 kJ/mol, or 5% of the MP2 lowering. This difference is not an error bound, because the basis, the structures and the missing vibrational energy also matter. At fixed structures, a triple-zeta basis (def2-TZVP, with diffuse functions on oxygen) changes the MP2 values of $D_0$ and $D_+$ by about +10 and −4 kJ/mol. It changes the proton affinities of silanolate and disiloxane by about +4 and −10 kJ/mol, and it raises the lowering by about 14 kJ/mol. Without an acceptor for the silyl cation, cleavage of the isolated protonated molecule still costs energy: $D_+$ is positive.

## Remark 1: the limit of distant fragments

Let the fragments be a large distance $R$ apart. For neutral M the products have charges $+e$ and $-e$, so the leading interaction is

$$V_0(R)\simeq-\frac{e^2}{R}.$$

For MH$^+$ one product is neutral. If silanol has dipole moment $\mu$ at angle $\theta$ to the line towards the cation, its potential there is $\mu\cos\theta/R^2$, and

$$V_+(R)\simeq\frac{e\mu\cos\theta}{R^2}.$$

Even in its most attractive orientation this term falls off faster. Heterolytic cleavage of neutral M must separate opposite charges; that of MH$^+$ carries a positive charge away from a neutral molecule. These asymptotic laws do not describe the bond at short distance.

## Remark 2: fluoride and the source of the proton

Suppose an acceptor $\mathrm A^-$, such as fluoride, captures the silyl cation. Both reaction energies then gain the same term,

$$E(\mathrm{SiH_3A})-E(\mathrm{SiH_3^+})-E(\mathrm A^-),$$

which cancels from $D_0-D_+$. The cancellation fails if the acceptor differs between the two reactions. It also presumes that the acceptor takes the silyl cation and leaves the proton in place. Free fluoride in the gas phase has a much higher proton affinity than M and could instead remove the proton from MH$^+$, so this comparison is an energy balance, not a reaction path.

The lowering is counted from MH$^+$ already formed. Starting from M and a free proton, the total energy is

$$D_+-\mathrm{PA(M)}=D_0-\mathrm{PA(SiH_3O^-)}.$$

It does not depend on whether the proton attaches before or after cleavage. With a real acid, the energy needed to release its proton must be added.

## Remark 3: the limit set by a solvent

In solution, free energies $G$ replace $E$. With common standard states, the acid constants obey

$$RT\ln10\;\mathrm{p}K_a(\mathrm{BH^+})=G(\mathrm B)+G(\mathrm{H^+})-G(\mathrm{BH^+}).$$

Writing this for silanol and for MH$^+$ and subtracting cancels $G(\mathrm{H^+})$. By the cycle of Lemma 4,

$$\Delta G_0-\Delta G_+=RT\ln10\,[\mathrm{p}K_a(\mathrm{SiH_3OH})-\mathrm{p}K_a(\mathrm{MH^+})].$$

At 298.15 K each unit of difference contributes 5.71 kJ/mol. Protonation lowers the cleavage free energy in solution when silanol is the weaker acid of the two.

The Born model shows the direction of the solvent effect. An ion of charge $\pm e$ and radius $a$ in a medium of dielectric constant $\epsilon$ is stabilized by $(e^2/2a)(1-1/\epsilon)$. In $D_0-D_+$ the charged species $\mathrm{SiH_3O^-}$ and MH$^+$ both enter with a plus sign. If the solvation of neutral molecules is neglected, the solvent changes the lowering by

$$-\frac{e^2}{2}\left(1-\frac1\epsilon\right)\left(\frac1{a_{\mathrm{SiH_3O^-}}}+\frac1{a_{\mathrm{MH^+}}}\right).$$

This is negative for $\epsilon>1$. The gas-phase value of 725 kJ/mol must therefore not be transferred to wet oxide. Nor does it give an etch rate, which also depends on how much of the bridge is protonated and on the barrier to attack.
